# Floating solute during layer growth: reaching a target inventory: test program

```python
"""
Floating solute during layer-by-layer growth with constant segregation probability.

Result under test: the floating inventory after n deposited layers is
    N_n = x0 R (1 - R^n) / (1 - R)      (monolayers, ML)
so a target T is reached only if x0 > T (1 - R) / R, and then first at layer
    ceil( ln(1 - T (1 - R) / (R x0)) / ln R ),
provided the inventory at that layer does not exceed the 1 ML a layer can hold.
For R = 0.80, x0 = 0.25, T = 0.80 ML this is layer 8; for x0 <= 0.20 it is never.

Symbols: R   probability that a solute atom moves to the new top layer
         x0  solute fraction of the flux
         N   floating inventory, counted after the exchange step
         K   R/(1-R), exchange constant of the saturating (mass-action) model
"""
from fractions import Fraction
import math
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge, zero_Celsius
from scipy.optimize import brentq

R_EXACT, X_EXACT, TARGET_EXACT = Fraction(4, 5), Fraction(1, 4), Fraction(4, 5)
R, X0, TARGET = float(R_EXACT), float(X_EXACT), float(TARGET_EXACT)


def inventory(n, r, x):
    """Closed form of the floating inventory."""
    return x * r * (1 - r**n) / (1 - r)


def first_layer_formula(r, x, target):
    """Closed form of the first layer at which the target is reached."""
    critical = target * (1 - r) / r
    if x <= critical:
        return None
    return math.ceil(math.log(float(1 - critical / x)) / math.log(float(r)))


def first_layer_count(r, x, target, loss=0, layers=300):
    """Grow layer by layer from the solute balance and watch for the target."""
    floating = 0
    for n in range(1, layers + 1):
        floating = (1 - loss) * r * (floating + x)
        if floating >= target:
            return n
    return None


# Exact rational growth against the closed forms, with solute conservation.
floating, buried_total = Fraction(0), Fraction(0)
inventories, buried = [], []
for n in range(1, 41):
    available = floating + X_EXACT
    floating = R_EXACT * available
    layer = available - floating
    buried_total += layer
    inventories.append(floating)
    buried.append(layer)
    assert floating == inventory(n, R_EXACT, X_EXACT)
    assert layer == X_EXACT * (1 - R_EXACT**n)
    assert buried_total + floating == n * X_EXACT
    assert floating < 1

# The claim itself, from exact growth.
crossing = first_layer_count(R_EXACT, X_EXACT, TARGET_EXACT)
assert crossing == 8
assert inventories[6] < TARGET_EXACT <= inventories[7]
for weak_flux in (Fraction(1, 10), Fraction(19, 100), Fraction(1, 5)):
    assert first_layer_count(R_EXACT, weak_flux, TARGET_EXACT) is None
just_above = first_layer_count(R_EXACT, Fraction(201, 1000), TARGET_EXACT)
assert just_above is not None

# First-layer formula over a grid of probabilities and flux compositions. This tests
# the algebra only: for some rich fluxes the inventory exceeds 1 ML at the crossing.
cases = 0
for r_tenths in (6, 7, 8, 9):
    for x_twentieths in range(1, 16):
        r, x = Fraction(r_tenths, 10), Fraction(x_twentieths, 20)
        counted = first_layer_count(r, x, TARGET_EXACT)
        assert counted == first_layer_formula(r, x, TARGET_EXACT)
        cases += 1

# Random arrival and independent burial of atoms, counted but not placed on sites.
rng = np.random.default_rng(12)
sites, atoms_floating = 400000, 0
random_inventory = []
for n in range(1, 13):
    atoms_floating += int(np.count_nonzero(rng.random(sites) < X0))
    before = atoms_floating
    atoms_floating = int(np.count_nonzero(rng.random(before) < R))
    assert atoms_floating <= sites
    random_inventory.append(atoms_floating / sites)
    # Sampling error is about 0.001 ML; 0.006 ML allows several deviations.
    assert abs(random_inventory[-1] - inventory(n, R, X0)) < 0.006
    assert abs((before - atoms_floating) / sites - X0 * (1 - R**n)) < 0.006

# Counting before the exchange step instead of after it.
pre_exchange_layer = next(n for n in range(1, 41)
                          if inventories[n - 1] / R_EXACT >= TARGET_EXACT)

# Solute as an extra adlayer: each completed crystal layer needs one full layer
# of buried atoms, so the deposit per crystal layer is not exactly 1 ML.
adlayer, deposited = Fraction(0), Fraction(0)
adlayer_crossing = None
for n in range(1, 101):
    dose = (1 - (1 - R_EXACT) * adlayer) / (1 - R_EXACT * X_EXACT)
    adlayer = R_EXACT * (adlayer + X_EXACT * dose)
    deposited += dose
    assert deposited == n + adlayer
    if adlayer_crossing is None and adlayer >= TARGET_EXACT:
        adlayer_crossing, adlayer_dose = n, float(deposited)
steady = X0 * R / (1 - R)
assert abs(float(adlayer) - steady) < 1e-9

# Saturating exchange with the same dilute segregation probability.
K = R / (1 - R)


def saturating_growth(x, layers=250):
    top = 0.0
    history = []
    for _ in range(layers):
        total = top + x
        top = brentq(lambda t: t * (1 - total + t) - K * (total - t) * (1 - t),
                     max(0.0, total - 1), min(1.0, total), xtol=1e-14)
        history.append(top)
    return history


saturated = saturating_growth(X0)
saturated_limit = K * X0 / (1 - X0 + K * X0)
assert abs(saturated[-1] - saturated_limit) < 1e-9
assert max(saturated) < TARGET
saturated_critical = TARGET / (TARGET + K * (1 - TARGET))
assert max(saturating_growth(saturated_critical - 0.01)) < TARGET
assert max(saturating_growth(saturated_critical + 0.01)) > TARGET
dilute = saturating_growth(1e-5, 8)
assert abs(dilute[-1] / inventory(8, R, 1e-5) - 1) < 1e-3

# Windows within which the answer stays at eight layers.
r_low = brentq(lambda r: inventory(8, r, X0) - TARGET, 0.5, 0.95)
r_high = brentq(lambda r: inventory(7, r, X0) - TARGET, 0.5, 0.95)
x_low = TARGET / inventory(8, R, 1.0)
x_high = TARGET / inventory(7, R, 1.0)
for low, high, count in (
        (r_low, r_high, lambda v: first_layer_count(v, X0, TARGET)),
        (x_low, x_high, lambda v: first_layer_count(R, v, TARGET))):
    assert count(low - 1e-4) == 9 and count(low + 1e-4) == 8
    assert count(high - 1e-4) == 8 and count(high + 1e-4) == 7

# Rough growth conditions of InGaAs on GaAs(001); the flux fraction and the
# monolayer refer to group-III atoms and sites only.
celsius = 500.0
temperature = celsius + zero_Celsius
layer_nm = 0.565 / 2
layer_time = 1.0
attempt_rate = 1e13
full_misfit, poisson = 0.07, 0.31
thermal_ev = k_boltzmann * temperature / charge
exchange_ev = thermal_ev * math.log(K)


def equilibrium_probability(kelvin):
    ratio = math.exp(exchange_ev * charge / (k_boltzmann * kelvin))
    return ratio / (1 + ratio)


r_hot = equilibrium_probability(temperature + 20)
r_cold = equilibrium_probability(temperature - 20)
assert r_hot < R < r_cold

# Desorption: fraction of all floating solute, new arrivals included, that must be
# lost in each layer before the inventory is counted to delay crossing.
loss_limit = 1 - r_low / R
assert first_layer_count(R, X0, TARGET, loss=0.9 * loss_limit) == 8
assert first_layer_count(R, X0, TARGET, loss=1.1 * loss_limit) == 9
barrier_ev = thermal_ev * math.log(
    attempt_rate * layer_time / -math.log(1 - loss_limit))
height_strain = X0 * full_misfit * (1 + poisson) / (1 - poisson)
segregation_length = layer_nm / -math.log(R)

print(f"segregation probability R = {R:.2f}")
print(f"flux composition x0 = {X0:.2f}")
print(f"target inventory = {TARGET:.2f} ML")
print("layer | floating (ML) | random atoms (ML) | buried fraction")
for n in range(1, 11):
    print(f"{n:2d} | {float(inventories[n-1]):.4f} | "
          f"{random_inventory[n-1]:.4f} | {float(buried[n-1]):.4f}")
print(f"sites in random-atom run = {sites}")
print(f"steady inventory = {steady:.3f} ML")
print(f"critical flux composition = {TARGET*(1-R)/R:.3f}")
real_crossing = math.log(1 - TARGET / steady) / math.log(R)
print(f"real-valued crossing = {real_crossing:.3f} layers")
print(f"first layer at target = {crossing}")
print(f"steady inventory at x0=0.19: {inventory(10**4, R, 0.19):.3f} ML")
print(f"inventory at x0=0.20, layer 40: {inventory(40, R, 0.20):.6f} ML")
print(f"first layer at x0=0.201: {just_above}")
print(f"grid cases tested for first-layer formula = {cases}")
print(f"first layer if counted before exchange = {pre_exchange_layer}")
print(f"adlayer model: crystal layers at target = {adlayer_crossing}")
print(f"adlayer model: deposit at target = {adlayer_dose:.2f} ML")
print(f"saturating model: exchange constant K = {K:.2f}")
print(f"saturating model: inventory at layer 8 = {saturated[7]:.3f} ML")
print(f"saturating model: steady inventory = {saturated_limit:.3f} ML")
print(f"saturating model: critical flux = {saturated_critical:.3f}")
print(f"R window for eight layers = {r_low:.4f} to {r_high:.4f}")
print(f"x0 window for eight layers = {x_low:.4f} to {x_high:.4f}")
print(f"growth temperature (rough) = {celsius:.0f} C = {temperature:.0f} K")
print(f"layer height (rough) = {layer_nm:.4f} nm")
print(f"film thickness at target = {crossing*layer_nm:.2f} nm")
print(f"segregation length = {segregation_length:.2f} nm")
print(f"exchange energy for K = {exchange_ev:.3f} eV")
print(f"20 K hotter: R = {r_hot:.4f}, first layer if R ignores coverage = "
      f"{first_layer_count(r_hot, X0, TARGET)}")
print(f"20 K colder: R = {r_cold:.4f}, first layer if R ignores coverage = "
      f"{first_layer_count(r_cold, X0, TARGET)}")
print(f"desorption loss before counting that delays crossing = {100*loss_limit:.2f} % per layer")
print(f"time per layer = {layer_time:.1f} s, attempts = {attempt_rate:.0e} 1/s")
print(f"desorption barrier at that loss = {barrier_ev:.2f} eV")
print(f"rough full misfit = {full_misfit:.2f}, Poisson ratio = {poisson:.2f}")
print(f"excess of strained layer height over host layer height at x0 = {100*height_strain:.1f} %")
print("every check passed")
```

Printed output:

```
segregation probability R = 0.80
flux composition x0 = 0.25
target inventory = 0.80 ML
layer | floating (ML) | random atoms (ML) | buried fraction
 1 | 0.2000 | 0.1993 | 0.0500
 2 | 0.3600 | 0.3590 | 0.0900
 3 | 0.4880 | 0.4866 | 0.1220
 4 | 0.5904 | 0.5891 | 0.1476
 5 | 0.6723 | 0.6707 | 0.1681
 6 | 0.7379 | 0.7360 | 0.1845
 7 | 0.7903 | 0.7876 | 0.1976
 8 | 0.8322 | 0.8293 | 0.2081
 9 | 0.8658 | 0.8637 | 0.2164
10 | 0.8926 | 0.8909 | 0.2232
sites in random-atom run = 400000
steady inventory = 1.000 ML
critical flux composition = 0.200
real-valued crossing = 7.213 layers
first layer at target = 8
steady inventory at x0=0.19: 0.760 ML
inventory at x0=0.20, layer 40: 0.799894 ML
first layer at x0=0.201: 24
grid cases tested for first-layer formula = 60
first layer if counted before exchange = 5
adlayer model: crystal layers at target = 6
adlayer model: deposit at target = 6.82 ML
saturating model: exchange constant K = 4.00
saturating model: inventory at layer 8 = 0.562 ML
saturating model: steady inventory = 0.571 ML
saturating model: critical flux = 0.500
R window for eight layers = 0.7907 to 0.8031
x0 window for eight layers = 0.2403 to 0.2531
growth temperature (rough) = 500 C = 773 K
layer height (rough) = 0.2825 nm
film thickness at target = 2.26 nm
segregation length = 1.27 nm
exchange energy for K = 0.092 eV
20 K hotter: R = 0.7943, first layer if R ignores coverage = 8
20 K colder: R = 0.8058, first layer if R ignores coverage = 7
desorption loss before counting that delays crossing = 1.17 % per layer
time per layer = 1.0 s, attempts = 1e+13 1/s
desorption barrier at that loss = 2.29 eV
rough full misfit = 0.07, Poisson ratio = 0.31
excess of strained layer height over host layer height at x0 = 3.3 %
every check passed
```
